# The Fujita–Gosting line for the apparent diffusivity in ternary diffusion, part 1

(Sections cited here and not found follow in the second part.)

## I. The theorem and what it determines

Suppose that free-diffusion runs have been made on a solution of two solutes, each run with a different division of the initial step between the solutes. Each run yields one number, the apparent diffusivity $D_A$ found from the refractive-index gradient at the centre of the boundary. To interpolate between the runs, or to extrapolate to a step in one solute alone, one must decide which function of $D_A$ to fit by a straight line. The theorem below selects $1/\sqrt{D_A}$. It also says what the straight line measures and what must be held fixed between runs.

### Setting and assumptions

The concentrations are written as a column $C=(C_1,C_2)^T$, and $x$ is the vertical coordinate. The following is assumed.

1. Diffusion is one-dimensional and obeys
$$\frac{\partial C}{\partial t}=D\,\frac{\partial^2 C}{\partial x^2},\tag{1}$$
with a constant real $2\times2$ matrix $D$. The fluxes are $J=-D\,\partial C/\partial x$ in the volume-fixed frame, in which there is no net flow of volume.
2. Both eigenvalues of $D$ are real and positive. They may coincide.
3. At $t=0$ the solution is $\bar C-\Delta C/2$ for $x<0$ and $\bar C+\Delta C/2$ for $x>0$. The mean $\bar C$ is the same in all runs. The cell is long enough for its ends to remain undisturbed.
4. The refractive index is linear in composition, $n=\bar n+R^T(C-\bar C)$, with constant increments $R=(R_1,R_2)^T$, both nonzero.
5. The total index step $\Delta n=R^T\Delta C=R_1\Delta C_1+R_2\Delta C_2$ is nonzero.

Assumption 2 holds when $D=LG$ with $L$ and $G$ symmetric and positive definite, $L$ being a matrix of transport coefficients and $G$ the matrix of thermodynamic derivatives conjugate to the fluxes. In the volume-fixed frame $G_{ij}=\partial[\mu_i-(\bar V_i/\bar V_0)\mu_0]/\partial C_j$, with chemical potentials $\mu$, partial molar volumes $\bar V$ and the solvent labelled 0. This is the Hessian of the Gibbs energy per volume and is symmetric, whereas $\partial\mu_i/\partial C_j$ alone is in general not. Indeed $L^{-1/2}(LG)L^{1/2}=L^{1/2}GL^{1/2}$ is symmetric and positive definite, and a similarity transformation keeps the eigenvalues.

The refractive-index fractions are
$$\alpha_i=\frac{R_i\Delta C_i}{\Delta n},\qquad \alpha_1+\alpha_2=1.\tag{2}$$
They need not lie between 0 and 1, because the two contributions $R_i\Delta C_i$ may have opposite signs.

For one solute with diffusivity $D_0$, the central gradient is $\Delta n/\sqrt{4\pi D_0t}$. This suggests the definition
$$H=\frac{\sqrt{4\pi t}}{\Delta n}\left.\frac{\partial n}{\partial x}\right|_{x=0},\qquad D_A=\frac1{H^2}.\tag{3}$$
When $H>0$, $H=1/\sqrt{D_A}$. The signed quantity $H$ is retained because the central gradient can, for extreme $\alpha_1$, oppose the total step.

**Theorem.** Under assumptions 1–5,
$$H=I+S\alpha_1,\tag{4}$$
$$I=\frac{D_{11}+s-(R_1/R_2)D_{12}}{s\tau},\tag{5}$$
$$S=\frac{D_{22}-D_{11}+(R_1/R_2)D_{12}-(R_2/R_1)D_{21}}{s\tau},\tag{6}$$
where
$$s=\sqrt{\det D},\qquad \tau=\sqrt{\operatorname{tr}D+2s}.\tag{7}$$
Where $H>0$, this reads $1/\sqrt{D_A}=I+S\alpha_1$.

The proof needs the inverse square root of $D$ and the central gradient.

### Lemma 1: the square root of a $2\times2$ matrix

There is one matrix $X$ with positive eigenvalues and $X^2=D$, and its inverse is
$$M\equiv D^{-1/2}=\frac1{s\tau}\begin{pmatrix}D_{22}+s&-D_{12}\\-D_{21}&D_{11}+s\end{pmatrix}.\tag{8}$$

**Proof.** *Existence.* If $D=V\Lambda V^{-1}$ with $\Lambda$ diagonal, take $X=V\Lambda^{1/2}V^{-1}$. If $D$ cannot be diagonalized, it has a double eigenvalue $\lambda$. Write $D=\lambda\mathbf 1+N$. By the matrix identity (9) below, applied to $D$, $N^2=D^2-2\lambda D+\lambda^2\mathbf 1=0$. Then $X=\sqrt\lambda\,[\mathbf 1+N/(2\lambda)]$ satisfies $X^2=\lambda[\mathbf 1+N/\lambda]=D$.

*Form.* For any matrix $X$ with rows $(a,b)$ and $(c,d)$,
$$X^2-(a+d)X+(ad-bc)\mathbf 1=0.\tag{9}$$
The upper left entry is $a^2+bc-a^2-ad+ad-bc=0$, and the upper right entry is $ab+bd-ab-bd=0$. The other two follow by exchanging $a$ with $d$ and $b$ with $c$.

Let $X$ have positive eigenvalues $\mu_1,\mu_2$ and satisfy $X^2=D$. Then $(\det X)^2=\det D$, and $\det X=\mu_1\mu_2>0$, so $\det X=s$. Further,
$$(\operatorname{tr}X)^2=\mu_1^2+\mu_2^2+2\mu_1\mu_2=\operatorname{tr}D+2s,$$
so $\operatorname{tr}X=\tau$, the positive root. Identity (9) becomes $D-\tau X+s\mathbf 1=0$, hence
$$X=\frac{D+s\mathbf 1}{\tau}.$$
The right side is fixed by $D$, which proves uniqueness.

The inverse of a $2\times2$ matrix is its adjugate divided by its determinant. The adjugate exchanges the diagonal entries and reverses the signs of the others. Applied to $X$, whose determinant is $s$, it gives (8). $\square$

### Lemma 2: the central gradient

For $t>0$,
$$\left.\frac{\partial C}{\partial x}\right|_{x=0}=\frac{D^{-1/2}\Delta C}{\sqrt{4\pi t}}.\tag{10}$$

**Proof.** Let $g=\partial C/\partial x$. Differentiating (1) with respect to $x$ shows that $g$ obeys the same equation. The initial step has the derivative $g(x,0)=\Delta C\,\delta(x)$. With $\hat g(k,t)=\int g\,e^{-ikx}dx$, two derivatives in $x$ become a factor $-k^2$, so
$$\frac{d\hat g}{dt}=-k^2D\hat g,\qquad \hat g(k,0)=\Delta C,$$
and $\hat g=\exp(-Dk^2t)\Delta C$. The inverse transform is
$$g(x,t)=\frac1{2\pi}\int_{-\infty}^{\infty}e^{ikx}\exp(-Dk^2t)\,dk\,\Delta C.\tag{11}$$

Set $x=0$. If $D=V\Lambda V^{-1}$, the matrix integral reduces to one integral for each eigenvalue,
$$\frac1{2\pi}\int_{-\infty}^{\infty}e^{-\lambda k^2t}dk=\frac1{2\pi}\sqrt{\frac{\pi}{\lambda t}}=\frac1{\sqrt{4\pi t}}\,\lambda^{-1/2}.$$
Reassembling with $V$ and $V^{-1}$ gives (10).

If $D=\lambda\mathbf 1+N$ with $N^2=0$, the exponential series in $N$ stops after one term:
$$\exp(-Dk^2t)=e^{-\lambda k^2t}(\mathbf 1-k^2tN).$$
Differentiating the Gaussian integral with respect to $\lambda$ gives
$$\int k^2t\,e^{-\lambda k^2t}dk=-\frac{d}{d\lambda}\sqrt{\frac{\pi}{\lambda t}}=\frac1{2\lambda}\sqrt{\frac{\pi}{\lambda t}}.$$
The integral in (11) is therefore $\sqrt{\pi/t}\,\lambda^{-1/2}[\mathbf 1-N/(2\lambda)]$. The matrix $\lambda^{-1/2}[\mathbf 1-N/(2\lambda)]$ is the inverse of the root found in Lemma 1, since $[\mathbf 1+N/(2\lambda)][\mathbf 1-N/(2\lambda)]=\mathbf 1$. Again (10) follows. $\square$

### Proof of the theorem

Multiply (10) by $R^T$ and insert the result in (3). The factors $\sqrt{4\pi t}$ cancel:
$$H=\frac{R^TM\Delta C}{\Delta n}.\tag{12}$$
Written out, the numerator is
$$R_1M_{11}\Delta C_1+R_2M_{21}\Delta C_1+R_1M_{12}\Delta C_2+R_2M_{22}\Delta C_2.$$
From (2), $\Delta C_i=\alpha_i\Delta n/R_i$. The factor $\Delta n$ cancels, leaving
$$H=\alpha_1\left(M_{11}+\frac{R_2}{R_1}M_{21}\right)+\alpha_2\left(M_{22}+\frac{R_1}{R_2}M_{12}\right).\tag{13}$$
Replace $\alpha_2$ by $1-\alpha_1$. The intercept is the second bracket, which by (8) is (5). The first bracket is the value at $\alpha_1=1$,
$$I+S=\frac{D_{22}+s-(R_2/R_1)D_{21}}{s\tau}.\tag{14}$$
Subtracting (5) from (14) cancels $s$ in the numerator and gives (6). $\square$

The straight line has a simple origin. Equation (1) is linear, so the central gradient is a linear function of the two steps. Dividing by $\Delta n$ removes the size of the step and leaves its division between the solutes. The gradient of a spreading boundary varies as the inverse square root of a diffusivity, and for this reason $1/\sqrt{D_A}$ inherits the linearity.

For $N$ solutes the same steps give $H=\sum_j\alpha_j(R^TD^{-1/2})_j/R_j$ if $D$ is diagonalizable with positive eigenvalues. The line becomes a plane or hyperplane in the fractions.

If $R_2=0$, solute 2 is optically invisible, $\alpha_1=1$ in every run, and (5) loses its meaning. Equation (12) remains valid and should then be used directly.

### Limiting cases

*No coupling.* Let $D_{12}=D_{21}=0$. Then $s=\sqrt{D_{11}D_{22}}$ and $\tau=\sqrt{D_{11}}+\sqrt{D_{22}}$. The numerator of (5) is $D_{11}+s=\sqrt{D_{11}}\,\tau$, so $I=1/\sqrt{D_{22}}$. Likewise $I+S=1/\sqrt{D_{11}}$, and
$$\frac1{\sqrt{D_A}}=\frac{\alpha_1}{\sqrt{D_{11}}}+\frac{\alpha_2}{\sqrt{D_{22}}}.$$

*One-way coupling.* If $D_{21}=0$ but $D_{12}\ne0$, the values of $s$ and $\tau$ are unchanged, and (14) still gives $I+S=1/\sqrt{D_{11}}$. With a step in solute 1 alone, solute 2 stays uniform. If $D_{21}\neq0$, the gradient of solute 1 drives a flux of solute 2, whose redistribution contributes to the index. In general, therefore, $D_A$ at $\alpha_1=1$ is not $D_{11}$.

*A horizontal line.* By (13), the components of $R^TM$ are $R_1(I+S)$ and $R_2I$. If $S=0$, then $R^TM=IR^T$, so $I$ is an eigenvalue of $M$ and is positive. Since $D=M^{-2}$, also $R^TD=I^{-2}R^T$. Multiplying (1) by $R^T$ gives
$$\frac{\partial n}{\partial t}=\frac1{I^2}\frac{\partial^2n}{\partial x^2}.$$
The index then diffuses like a single substance. A horizontal line does not require equal eigenvalues or vanishing cross terms.

### Interpolation and the choice of runs

Where $H>0$ and $S\neq0$, $D_A=(I+S\alpha_1)^{-2}$ is curved:
$$\frac{d^2D_A}{d\alpha_1^2}=\frac{6S^2}{(I+S\alpha_1)^4}>0.$$
A chord drawn between two values of $D_A$ lies above the true curve between them.

Two runs at $\alpha_a$ and $\alpha_b$ fix the line. At another composition,
$$H(\alpha_1)=\frac{(\alpha_b-\alpha_1)H_a+(\alpha_1-\alpha_a)H_b}{\alpha_b-\alpha_a}.$$
If the two measured values have independent random errors of standard deviation $\varepsilon$, the standard deviation of the result is
$$\varepsilon\,\frac{\sqrt{(\alpha_b-\alpha_1)^2+(\alpha_1-\alpha_a)^2}}{|\alpha_b-\alpha_a|}.$$
Closely spaced compositions therefore give a poor extrapolation. A third composition is needed to test the straightness.

### Proposition 1: what the line leaves open

The line determines the row $R^TM$, which has two components. It does not determine all four entries of $D$. To see this, let $v=(R_2,-R_1)^T$, so that $R^Tv=0$, and replace $M$ by $M'=M+vw^T$ with a small arbitrary column $w$. Then $R^TM'=R^TM$. If $M$ has distinct positive eigenvalues, those of $M'$ remain real and positive for small enough $w$. The matrix $D'=(M')^{-2}$ is therefore admissible and gives the same line.

The second moment of the gradient profile supplies the missing information when $S\ne0$. Define
$$Q=\frac1{2t\,\Delta n}\int_{-\infty}^{\infty}x^2\frac{\partial n}{\partial x}\,dx .$$
Because $g$ obeys (1), two integrations by parts give
$$\frac{d}{dt}\int x^2g\,dx=D\int x^2\frac{\partial^2g}{\partial x^2}dx=2D\int g\,dx=2D\Delta C.$$
The boundary terms vanish because $g$ decays as a Gaussian. The moment starts from zero, so $Q=R^TD\Delta C/\Delta n$. This too is linear in $\alpha_1$, and its line determines the row $p^T=R^TD$.

Let $q^T=R^TM$ and $T=\operatorname{tr}D$. The adjugate of $D$ is $T\mathbf 1-D$, so (8) gives
$$s\tau\,q^T+p^T=(T+s)R^T.$$
When $S\neq0$, $q$ and $R$ are linearly independent. This equation then fixes $B=s\tau$ and $A=T+s$. Since $\tau^2=A+s$,
$$s^2(A+s)=B^2.$$
The left side increases from zero for $s>0$, so there is one positive solution $s$, and then $T=A-s$. Finally, (9) applied to $D$ gives $p^TD=R^TD^2=Tp^T-s^2R^T$. Together with $R^TD=p^T$, this gives the action of $D$ on two independent rows and hence all of $D$. Independence holds because $p=\kappa R$ would make $R^T$ a left eigenvector of $D$, hence of $M$, and would force $S=0$. $\square$

## II. Limits of the line and a worked case

The symbols from the first half are these. $D$ is the diffusion matrix, $\Delta C$ the column of concentration steps, $R$ the column of refractive increments, $\Delta n=R^T\Delta C$, and $\alpha_1=R_1\Delta C_1/\Delta n$. With $s=\sqrt{\det D}$, $\tau=\sqrt{\operatorname{tr}D+2s}$ and $M=D^{-1/2}$, the scaled central gradient is
$$H=\frac{\sqrt{4\pi t}}{\Delta n}\,\frac{\partial n}{\partial x}(0,t)=\frac{R^TM\Delta C}{\Delta n}=I+S\alpha_1,$$
where $I$ and $S$ are given by (5) and (6). Where $H>0$, $H=1/\sqrt{D_A}$. The concentration gradient is $g=\partial C/\partial x$, with $g(0,t)=M\Delta C/\sqrt{4\pi t}$.

### Proposition 2: when the centre is the maximum

An experiment may record the largest gradient instead of the central one. Let
$$K=\frac{R^TD^{-3/2}\Delta C}{\Delta n}.\tag{15}$$
If $H>0$ and $K>0$, the largest value of $n'/\Delta n$ lies at the centre, where $n'=\partial n/\partial x$. If $K<0$, the centre is a local minimum of $n'/\Delta n$.

This part has proved that $H$, equal to $1/\sqrt{D_A}$ where $H>0$, is linear in $\alpha_1$, and that the line alone leaves $D$ undetermined, though the second moment supplies the missing information when $S\neq0$. What remains is the proof of Proposition 2, the effects of a concentration-dependent $D$ and a finite starting width, and a worked case for HCl and NaCl in water with its numerical tests.
